**Question: Critical thickness of InGaN on c-plane GaN: why do Matthews–Blakeslee and People–Bean disagree so much?**

I have an uncapped InₓGa₁₋ₓN layer, x = 0.1, thickness 50 nm, coherent on c-plane GaN. Slip is pyramidal: plane (112̄2), Burgers vector b = ⅓[1̄1̄23]. What critical thickness does each criterion give, and what do they say about my layer?

Data:
• C₁₁ = 390 GPa and C₄₄ = 105 GPa for GaN (compiled values, Oses 2018)
• assumed lattice parameters a = 0.32 nm, c = 0.52 nm
• assumed misfit f = kx with k = 0.11, where f is the magnitude of the in-plane elastic strain of the coherent layer

Treat layer and substrate as one isotropic elastic medium with these C₁₁ and C₄₄, and ignore lattice friction.

**Answer**

In this model the force balance gives 13.0 nm and the energy criterion gives 468 nm. Your layer lies between them. I use magnitudes throughout, with the sign of b chosen so that slip relaxes the misfit.

**1. Stress and strain energy**

In an isotropic medium G = C₄₄ and C₁₂ = C₁₁ − 2C₄₄, so

ν = (C₁₁ − 2C₄₄) / [2(C₁₁ − C₄₄)] = 0.316.

The free surface requires zero normal stress. Hooke's law then gives the in-plane stress

σ = 2G f (1 + ν)/(1 − ν).

With f = 0.0110, σ = 4.44 GPa. Two equal in-plane strains store the energy σf per volume, hence σfh per area for thickness h.

**2. Slip geometry**

The slip plane meets the interface along [11̄00]. The Burgers vector has an in-plane part of length a, perpendicular to that line, and a part c along the surface normal. Therefore

b = √(a² + c²) = 0.611 nm.

Let α be the angle between b and the misfit line, and λ the angle between b and the in-plane normal to that line. Here cos α = 0 (pure edge) and cos λ = a/b = 0.524.

**3. Matthews–Blakeslee: force on the threading arm**

Let θ be the tilt of the slip plane from the interface. The resolved shear stress is σ sin θ cos λ. When the arm advances by dx, it sweeps an area h dx/sin θ. The work is stress × b × area, so sin θ cancels and the driving force is

F₁ = σ h b cos λ.

The advance also lays down a length dx of misfit dislocation. I take its line energy as the work done on the cut, ½∫bτ dr, with τ = Gb/(2πr) for a screw and τ = Gb/[2π(1 − ν)r] for an edge. Adding the screw and edge parts, with cutoffs r = b/e (e is the base of natural logarithms) and r = h, gives the retarding force

F₂ = G b² (1 − ν cos²α) [ln(h/b) + 1] / [4π(1 − ν)].

Setting F₁ = F₂ cancels G and 1 − ν:

h_c = b (1 − ν cos²α) [ln(h_c/b) + 1] / [8π f (1 + ν) cos λ].

For this slip system it becomes

h_c = A [ln(h_c/b) + 1], A = b²/[8π f (1 + ν) a] = 3.20 nm.

There are two roots, because A > b. The critical thickness is the upper one, beyond which F₁ stays larger than F₂. Inserting h on the right repeatedly, from 10 nm, gives 12.2, 12.8, 12.9 nm and so on, converging to

**h_c(MB) = 13.0 nm.**

**4. People–Bean: energy per area**

This criterion compares σfh with the energy of a screw dislocation, spread over an assumed width w = 2√2 a. I keep the same b and use cutoffs b and h:

2G f² h (1 + ν)/(1 − ν) = G b² ln(h/b) / (8π√2 a).

Solving for the prefactor h,

h_c = [(1 − ν)/(1 + ν)] (b²/a) ln(h_c/b) / (16π√2 f²) = B ln(h_c/b),

with B = 70.4 nm. The upper root, beyond which the strain energy stays larger, is

**h_c(PB) = 468 nm.**

**5. Your 50 nm layer**

At this thickness F₁ = 71.1 nN and F₂ = 24.6 nN. A threading arm that is already present is therefore driven to glide and lay down misfit dislocation. The People–Bean energy condition is not yet met.

**6. Why the gap is so large**

The ratio of the prefactors is

B/A = (1 − ν)/(2√2 f) = 22.0.

The force balance is linear in f, because stress does work through a fixed Burgers vector. The energy criterion contains f², because it counts the whole strain energy of the layer. At small f, this extra factor 1/f pushes the People–Bean thickness up. The two numbers answer different questions: whether an existing arm can move, and whether the stored energy matches that of a screw dislocation spread over w.